**Log-rate integration of dielectric damage, tested on ramps and other waveforms**

For a life τ(E) = t0 exp(−γE) and linear cumulative damage, a field ramp E = Rt from zero breaks down at γE_bd = ln(1 + γRt0). Here E is the field magnitude, γ the field acceleration, t0 the zero-field characteristic life and R the ramp rate. The program asserts this formula against quadrature of the damage integral, and asserts that the log-rate integrator reproduces it on uneven nodes. It also tests falling ramps, a staircase, a sine, a bipolar sweep, a rippled ramp with its error bracket, and a ramp–hold–rest–ramp sequence. For the rough low-k example the output gives breakdown at 6.332 MV/cm, or 12.664 V across 20 nm. Sample spread, gap narrowing, a temperature error and a different field law are sized for the same example. The two field laws, matched in life and slope at 5 MV/cm, differ by about 1 % in ramp breakdown voltage but by a factor of about 2.9×10⁴ in life at 0.8 V.

## Verification by program

```python
"""Cumulative-damage failure time of a dielectric under an arbitrary waveform.

Result under test: with life tau(E) = t0*exp(-gamma*E) and failure when
D = integral dt/tau(E(t)) reaches 1, a ramp E = R*t breaks down at
    gamma*E_bd = ln(1 + gamma*R*t0),
and an integrator that interpolates the logarithm of the damage rate
linearly between nodes reproduces this for any node spacing.

Symbols: E field magnitude (MV/cm), gamma field acceleration (cm/MV),
t0 zero-field characteristic life (s), R ramp rate (MV/cm/s), D damage.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import iv, modstruve


def segment_ln_damage(duration, ln_start, ln_end):
    """Log of the damage in segments whose log rate is linear in time."""
    size = np.abs(ln_end - ln_start)
    safe = np.where(size > 0, size, 1.0)
    mean_factor = np.where(size > 0, -np.expm1(-safe) / safe, 1.0)
    with np.errstate(divide="ignore"):
        return (np.log(duration) + np.maximum(ln_start, ln_end)
                + np.log(mean_factor))


def failure_time(times, ln_rate, ln_threshold=0.0):
    """First time at which ln(damage) reaches ln_threshold; inf if never."""
    times = np.asarray(times, float)
    ln_rate = np.asarray(ln_rate, float)
    duration = np.diff(times)
    ln_parts = segment_ln_damage(duration, ln_rate[:-1], ln_rate[1:])
    ln_total = np.logaddexp.accumulate(ln_parts)
    hits = np.flatnonzero(ln_total >= ln_threshold)
    if hits.size == 0:
        return math.inf
    i = hits[0]
    before = ln_total[i - 1] if i > 0 else -math.inf
    ln_missing = ln_threshold + math.log(-math.expm1(before - ln_threshold))
    ln_q = ln_missing - math.log(duration[i]) - ln_rate[i]
    delta = ln_rate[i + 1] - ln_rate[i]
    if delta == 0:
        fraction = math.exp(ln_q)
    elif delta > 0:
        fraction = np.logaddexp(0.0, ln_q + math.log(delta)) / delta
    else:
        x = math.exp(ln_q + math.log(-delta))
        fraction = math.log1p(-x) / delta if x < -math.expm1(delta) else 1.0
    return float(times[i] + duration[i] * min(fraction, 1.0))


# Rough typical values for a SiCOH-type low-k dielectric at 125 C
gamma = 4.0
t0 = 5e10
spacing_nm = 20.0
volt_rate = 1.0
use_volt = 0.8
temperature = 125.0 + constants.zero_Celsius
ln_t0 = math.log(t0)
field_per_volt = 10.0 / spacing_nm
R = volt_rate * field_per_volt


def ramp_formula(rate):
    return math.log1p(gamma * rate * t0) / gamma


def ramp_field(rate, ln_life=ln_t0, ln_threshold=0.0):
    """Breakdown field from the integrator, one segment up to 20 MV/cm."""
    times = np.array([0.0, 20.0 / rate])
    return rate * failure_time(times, gamma * rate * times - ln_life,
                               ln_threshold)


def damage_by_quadrature(field, start, stop):
    return quad(lambda t: math.exp(gamma * abs(field(t))) / t0, start, stop,
                epsabs=0, epsrel=1e-11, limit=200)[0]


# Ramp: quadrature of the definition, closed formula and integrator
slow_rate = 0.01 / (gamma * t0)
worst_formula = worst_solver = 0.0
for rate in (slow_rate, 0.1 * R, R, 10 * R):
    t_formula = ramp_formula(rate) / rate
    t_quad = brentq(lambda t: damage_by_quadrature(lambda u: rate * u, 0, t)
                    - 1, 0.5 * t_formula, 1.2 * t_formula, rtol=1e-13)
    nodes = t_quad * np.array([0, 0.3, 0.37, 0.9, 1.4])
    t_solver = failure_time(nodes, gamma * rate * nodes - ln_t0)
    worst_formula = max(worst_formula, abs(t_formula / t_quad - 1))
    worst_solver = max(worst_solver, abs(t_solver / t_formula - 1))
assert worst_formula < 1e-9
assert worst_solver < 1e-11
E_bd = ramp_field(R)
E_slow, E_fast = ramp_field(0.1 * R), ramp_field(10 * R)
gamma_from_ramps = math.log(100) / (E_fast - E_slow)
assert abs(gamma_from_ramps / gamma - 1) < 1e-8

# Exponents outside double precision, against multiprecision arithmetic
mp.mp.dps = 40
big_exact = float(mp.log(1 + 50 * mp.exp(1500)) / 50)
big_solver = failure_time([0, 40], [-1500, 500])
assert abs(big_solver / big_exact - 1) < 1e-12

# Falling ramps: one fails on the way down, one survives
fall_high, fall_low = 6.5, 6.2
t_fall = failure_time([0, fall_high / R], [gamma * fall_high - ln_t0, -ln_t0])
t_fall_quad = brentq(lambda t: damage_by_quadrature(
    lambda u: fall_high - R * u, 0, t) - 1, 1e-6, 5)
assert abs(t_fall - t_fall_quad) < 1e-8
damage_low = damage_by_quadrature(lambda u: fall_low - R * u, 0, fall_low / R)
assert damage_low < 1
assert math.isinf(failure_time([0, fall_low / R],
                               [gamma * fall_low - ln_t0, -ln_t0]))

# Trapezoidal rule on the rate itself, nodes 1 s apart, up to 12 s
coarse = np.arange(13.0)
rates = np.exp(gamma * R * coarse) / t0
true_damage = damage_by_quadrature(lambda u: R * u, 0, 12)
trapezoid_ratio = np.sum((rates[1:] + rates[:-1]) / 2) / true_damage
half = gamma * R / 2
assert abs(trapezoid_ratio - half / math.tanh(half)) < 1e-8
ln_coarse = gamma * R * coarse - ln_t0
log_ratio = np.sum(np.exp(segment_ln_damage(
    np.diff(coarse), ln_coarse[:-1], ln_coarse[1:]))) / true_damage
assert abs(log_ratio - 1) < 1e-9

# Staircase, against an explicit running sum
step_volt, dwell = 0.5, 0.5
levels = np.arange(40) * step_volt
stair_times = np.repeat(np.arange(41) * dwell, 2)[1:-1]
stair_ln = gamma * np.repeat(levels, 2) * field_per_volt - ln_t0
t_stair = failure_time(stair_times, stair_ln)
total, k = 0.0, 0
while True:
    part = dwell * math.exp(gamma * levels[k] * field_per_volt) / t0
    if total + part >= 1:
        break
    total, k = total + part, k + 1
t_stair_sum = dwell * (k + (1 - total) / part)
assert abs(t_stair - t_stair_sum) < 1e-9
V_stair = levels[k]

# Sine of zero mean: period-mean acceleration from Bessel and Struve functions
ac_peak = 3.0
phase = np.linspace(0, 1, 4001)
ac_ln = gamma * ac_peak * np.abs(np.sin(2 * np.pi * phase))
ac_mean = np.sum(np.exp(segment_ln_damage(np.diff(phase),
                                          ac_ln[:-1], ac_ln[1:])))
ac_exact = iv(0, gamma * ac_peak) + modstruve(0, gamma * ac_peak)
assert abs(ac_mean / ac_exact - 1) < 1e-5
ac_life_gain = math.exp(gamma * ac_peak) / ac_mean

# Bipolar sweep -3 to +3 MV/cm in 2 s, with and without a node at zero
sweep_true = damage_by_quadrature(lambda u: ac_peak * u, 0, 1) * 2
top = gamma * ac_peak - ln_t0
with_zero = np.sum(np.exp(segment_ln_damage(
    np.ones(2), np.array([top, -ln_t0]), np.array([-ln_t0, top]))))
without_zero = float(np.exp(segment_ln_damage(2.0, top, top)))
assert abs(with_zero / sweep_true - 1) < 1e-9
sweep_error = without_zero / sweep_true
assert sweep_error > 2

# Ramp with ripple: error bracket, order of convergence, averaging
ripple_volt, frequency = 0.5, 50.0
A = ripple_volt * field_per_volt
omega = 2 * math.pi * frequency


def ripple_field(t):
    return A + R * t + A * np.sin(omega * t)


fine = 1e-5
midpoints = (np.arange(1_400_000) + 0.5) * fine
pieces = np.exp(gamma * ripple_field(midpoints)) / t0 * fine
running = np.cumsum(pieces)
j = int(np.searchsorted(running, 1.0))
t_ripple_ref = fine * (j + (1 - running[j - 1]) / pieces[j])


def ripple_solution(h, ln_threshold=0.0):
    t = np.arange(int(round(14 / h)) + 1) * h
    return failure_time(t, gamma * ripple_field(t) - ln_t0, ln_threshold)


h_ripple = 2e-4
epsilon = gamma * A * omega**2 * h_ripple**2 / 8
t_ripple = ripple_solution(h_ripple)
t_early = ripple_solution(h_ripple, -epsilon)
t_late = ripple_solution(h_ripple, epsilon)
assert t_early < t_ripple_ref < t_late
error_ratio = ((ripple_solution(8e-4) - t_ripple_ref)
               / (ripple_solution(4e-4) - t_ripple_ref))
assert 3.7 < error_ratio < 4.3
E_ripple = A + R * t_ripple
E_ripple_mean = math.log(gamma * R * t0 / iv(0, gamma * A)) / gamma
assert abs(E_ripple - E_ripple_mean) < R / frequency
assert E_bd - E_ripple > 2 * R / frequency

# Ramp, hold, rest, second ramp to failure
hold_volt, hold_time, rest_time = 10.0, 60.0, 30.0
E_hold = hold_volt * field_per_volt
t_a = hold_volt / volt_rate
t_b, t_c = t_a + hold_time, t_a + hold_time + rest_time
mission_t = np.array([0, t_a, t_b, t_b, t_c, t_c + 20])
mission_E = np.array([0, E_hold, E_hold, 0, 0, 20 * R])
t_mission = failure_time(mission_t, gamma * mission_E - ln_t0)
D_first = damage_by_quadrature(lambda u: R * u, 0, t_a)
D_hold = damage_by_quadrature(lambda u: E_hold, 0, hold_time)
D_rest = damage_by_quadrature(lambda u: 0.0, 0, rest_time)
D_pre = D_first + D_hold + D_rest
t_second = brentq(lambda t: D_pre + damage_by_quadrature(
    lambda u: R * u, 0, t) - 1, 1, 20)
assert abs(t_mission - t_c - t_second) < 1e-8
E_second = R * (t_mission - t_c)
assert abs(E_second - math.log1p(gamma * R * t0 * (1 - D_pre)) / gamma) < 1e-8

# Neglected effect: sample spread with a common Weibull shape
shape, quantile = 1.5, 0.01
ln_D_quantile = math.log(-math.log1p(-quantile)) / shape
E_quantile = ramp_field(R, ln_threshold=ln_D_quantile)
draws = np.random.default_rng(7).weibull(shape, 200_000)
sampled = np.quantile(np.log1p(gamma * R * t0 * draws) / gamma, quantile)
assert abs(sampled - E_quantile) < 0.02

# Neglected effects: local narrowing and temperature error
narrow_nm = spacing_nm - 2.0
V_narrow = ramp_field(volt_rate * 10 / narrow_nm) * narrow_nm / 10
activation_eV, hotter = 0.5, 10.0
k_eV = constants.k / constants.e
ln_shift = activation_eV / k_eV * (1 / temperature
                                   - 1 / (temperature + hotter))
E_hot = ramp_field(R, ln_life=ln_t0 - ln_shift)

# Neglected effect: square-root law with equal life and slope at E_match
E_match = 5.0
root_slope = 2 * gamma * math.sqrt(E_match)
ln_t_root = ln_t0 + gamma * E_match


def root_ln_rate(E):
    return root_slope * np.sqrt(E) - ln_t_root


d = 1e-4
slope = (root_ln_rate(E_match + d) - root_ln_rate(E_match - d)) / (2 * d)
assert abs(slope - gamma) < 1e-6
assert abs(root_ln_rate(E_match) - (gamma * E_match - ln_t0)) < 1e-10
root_times = np.linspace(0, 16, 20001)
t_root = failure_time(root_times, root_ln_rate(R * root_times))
t_root_quad = brentq(lambda t: quad(
    lambda u: math.exp(root_ln_rate(R * u)), 0, t,
    epsabs=0, epsrel=1e-10)[0] - 1, 8, 16)
assert abs(t_root - t_root_quad) < 1e-5
E_root = R * t_root
E_use = use_volt * field_per_volt
year = constants.Julian_year
life_use = t0 * math.exp(-gamma * E_use) / year
life_use_root = math.exp(-root_ln_rate(E_use)) / year
assert life_use_root / life_use > 100
assert abs(E_root - E_bd) < 0.05 * E_bd

volts = 1 / field_per_volt
print(f"gamma = {gamma:.1f} cm/MV, t0 = {t0:.1e} s")
print(f"spacing = {spacing_nm:.0f} nm, temperature = {temperature:.2f} K")
print(f"ramp = {volt_rate:.1f} V/s = {R:.2f} MV/cm/s")
print(f"gamma*R*t0 = {gamma * R * t0:.3e}")
print(f"ramp breakdown, formula    = {ramp_formula(R):.6f} MV/cm")
print(f"ramp breakdown, integrator = {E_bd:.6f} MV/cm")
print(f"ramp breakdown voltage = {E_bd * volts:.3f} V, time {E_bd / R:.3f} s")
print(f"largest rel. difference formula/quadrature = {worst_formula:.1e}")
print(f"largest rel. difference integrator/formula = {worst_solver:.1e}")
print(f"breakdown at 0.1 x ramp rate = {E_slow:.3f} MV/cm")
print(f"breakdown at 10 x ramp rate  = {E_fast:.3f} MV/cm")
print(f"gamma recovered from these two = {gamma_from_ramps:.4f} cm/MV")
print(f"slow limit gamma*R*t0 = 0.01: t_bd/t0 = "
      f"{ramp_formula(slow_rate) / slow_rate / t0:.5f}")
print(f"huge-exponent ramp (gamma 50, R 1, ln t0 1500) = {big_solver:.6f}")
print(f"fall from {fall_high} MV/cm at R: fails at {t_fall:.4f} s")
print(f"fall from {fall_low} MV/cm at R: survives, D = {damage_low:.4f}")
print(f"1 s nodes: trapezoid damage/true = {trapezoid_ratio:.4f}")
print(f"1 s nodes: log-linear damage/true = {log_ratio:.10f}")
print(f"stair {step_volt} V per {dwell} s: fails at {t_stair:.3f} s, "
      f"level {V_stair:.1f} V")
print(f"stair damage before last level = {total:.4f}")
print(f"sine peak {ac_peak} MV/cm: mean acceleration = {ac_mean:.4e}")
print(f"sine life / dc life at peak field = {ac_life_gain:.3f}")
print(f"bipolar sweep without zero node: damage/true = {sweep_error:.2f}")
print(f"ripple {ripple_volt} V at {frequency:.0f} Hz, "
      f"node step {h_ripple * 1e3:.1f} ms")
print(f"ripple log-rate error bound epsilon = {epsilon:.2e}")
print(f"ripple failure time = {t_ripple:.6f} s")
print(f"ripple reference time = {t_ripple_ref:.6f} s")
print(f"ripple bracket = {t_early:.6f} to {t_late:.6f} s")
print(f"ripple error ratio on halving step = {error_ratio:.3f}")
print(f"ripple mean field at failure = {E_ripple:.3f} MV/cm")
print(f"ripple mean field, period average = {E_ripple_mean:.3f} MV/cm")
print(f"mission: hold {hold_volt:.0f} V for {hold_time:.0f} s, "
      f"rest {rest_time:.0f} s")
print(f"damage of first ramp = {D_first:.5f}")
print(f"damage of hold = {D_hold:.5f}")
print(f"damage of rest = {D_rest:.1e}")
print(f"damage before second ramp = {D_pre:.5f}")
print(f"mission failure time = {t_mission:.3f} s")
print(f"second-ramp breakdown = {E_second:.3f} MV/cm = "
      f"{E_second * volts:.3f} V")
print(f"Weibull shape {shape}: 1 % damage threshold = "
      f"{math.exp(ln_D_quantile):.4f}")
print(f"1 % quantile of ramp breakdown = {E_quantile:.3f} MV/cm = "
      f"{E_quantile * volts:.2f} V")
print(f"gap {narrow_nm:.0f} nm: ramp breakdown = {V_narrow:.2f} V")
print(f"{hotter:.0f} K hotter, {activation_eV} eV: life factor = "
      f"{math.exp(-ln_shift):.3f}")
print(f"{hotter:.0f} K hotter: ramp breakdown = {E_hot * volts:.2f} V")
print(f"root-field law matched at {E_match} MV/cm: ramp breakdown = "
      f"{E_root:.3f} MV/cm = {E_root * volts:.2f} V")
print(f"use field at {use_volt} V = {E_use:.2f} MV/cm")
print(f"use life, exponential law = {life_use:.3g} years")
print(f"use life, root-field law = {life_use_root:.3g} years")
print(f"ratio of the two use lives = {life_use_root / life_use:.3g}")
print("all tests passed")
```

It prints:

```
gamma = 4.0 cm/MV, t0 = 5.0e+10 s
spacing = 20 nm, temperature = 398.15 K
ramp = 1.0 V/s = 0.50 MV/cm/s
gamma*R*t0 = 1.000e+11
ramp breakdown, formula    = 6.332109 MV/cm
ramp breakdown, integrator = 6.332109 MV/cm
ramp breakdown voltage = 12.664 V, time 12.664 s
largest rel. difference formula/quadrature = 5.6e-14
largest rel. difference integrator/formula = 8.9e-16
breakdown at 0.1 x ramp rate = 5.756 MV/cm
breakdown at 10 x ramp rate  = 6.908 MV/cm
gamma recovered from these two = 4.0000 cm/MV
slow limit gamma*R*t0 = 0.01: t_bd/t0 = 0.99503
huge-exponent ramp (gamma 50, R 1, ln t0 1500) = 30.078240
fall from 6.5 MV/cm at R: fails at 0.3576 s
fall from 6.2 MV/cm at R: survives, D = 0.5895
1 s nodes: trapezoid damage/true = 1.3130
1 s nodes: log-linear damage/true = 1.0000000000
stair 0.5 V per 0.5 s: fails at 12.903 s, level 12.5 V
stair damage before last level = 0.4191
sine peak 3.0 MV/cm: mean acceleration = 3.7898e+04
sine life / dc life at peak field = 4.295
bipolar sweep without zero node: damage/true = 12.00
ripple 0.5 V at 50 Hz, node step 0.2 ms
ripple log-rate error bound epsilon = 4.93e-04
ripple failure time = 12.045617 s
ripple reference time = 12.045582 s
ripple bracket = 12.045500 to 12.045735 s
ripple error ratio on halving step = 4.068
ripple mean field at failure = 6.273 MV/cm
ripple mean field, period average = 6.273 MV/cm
mission: hold 10 V for 60 s, rest 30 s
damage of first ramp = 0.00485
damage of hold = 0.58220
damage of rest = 6.0e-10
damage before second ramp = 0.58705
mission failure time = 112.222 s
second-ramp breakdown = 6.111 MV/cm = 12.222 V
Weibull shape 1.5: 1 % damage threshold = 0.0466
1 % quantile of ramp breakdown = 5.565 MV/cm = 11.13 V
gap 18 nm: ramp breakdown = 11.45 V
10 K hotter, 0.5 eV: life factor = 0.700
10 K hotter: ramp breakdown = 12.49 V
root-field law matched at 5.0 MV/cm: ramp breakdown = 6.392 MV/cm = 12.78 V
use field at 0.8 V = 0.40 MV/cm
use life, exponential law = 320 years
use life, root-field law = 9.38e+06 years
ratio of the two use lives = 2.93e+04
all tests passed
```
